**Quadrupole triplet of the HCN J = 1-0 line**

The program tests the first-order energies E = -(eQq/10)(3x² + 3x/2 - 4), with x = I·J = [F(F+1) - 4]/2, and the line strengths proportional to 2F+1. Here J is the rotational angular momentum, I the ¹⁴N spin (I = 1), F their sum, and eQq the quadrupole coupling constant in MHz. The interaction is built from its definition by integration over the sphere and then diagonalized. The program asserts that the resulting energies and summed squared dipole elements agree with the formulas, that the J = 0 level is unsplit to first order, and that reversing the sign of eQq reverses the pattern. For eQq = -4.71 MHz the output shows spacings of 1.413 and 2.1195 MHz and strengths 3 : 5 : 1 with rising frequency. A diagonalization with J = 0 to 3 and a rough B of 44 GHz gives a largest second-order line shift of 11 Hz. A spin-rotation constant of rough size 0.01 MHz changes the spacings by 0.020 and 0.030 MHz.

## Program and output

```python
# Result under test: quadrupole triplet of the J = 1-0 line of a linear molecule
# with one nucleus of spin I = 1 (14N in HCN). Offsets from 2B to first order:
#   E_F = -(eQq/10) (3 x^2 + 3 x/2 - 4),  x = I.J = [F(F+1) - 4]/2,
# with line strengths proportional to 2F+1 (F belongs to the upper level J = 1).
# eQq: quadrupole coupling constant / h (MHz); B: rotational constant / h (MHz);
# n: unit vector along the molecular axis; J: rotation; I: nuclear spin; F = I + J.
# The reference side integrates over the sphere and diagonalizes
#   H = B J^2 + (eQq/4) [3 (I.n)^2 - I^2].
import numpy as np
from math import factorial, pi, sqrt
from scipy.special import lpmv
from scipy.constants import physical_constants

eQq = -4.71          # MHz, given
B = 44000.0          # MHz, rough size, used only for the second-order check
c_rot = 0.01         # MHz, rough size of the spin-rotation constant
J_MAX = 3


def angular_momentum(j):
    """Matrices of the x, y, z components for integer j, ordered m = -j..j."""
    m = np.arange(-j, j + 1)
    raising = np.zeros((2 * j + 1, 2 * j + 1), complex)
    for k in range(2 * j):
        raising[k + 1, k] = sqrt(j * (j + 1) - m[k] * (m[k] + 1))
    lowering = raising.conj().T
    return [(raising + lowering) / 2, (raising - lowering) / 2j,
            np.diag(m).astype(complex)]


# Quadrature grid on the sphere, exact for the polynomials that occur here
u, wu = np.polynomial.legendre.leggauss(12)
n_phi = 24
phi = 2 * pi * np.arange(n_phi) / n_phi
U, PHI = [a.ravel() for a in np.meshgrid(u, phi, indexing="ij")]
weight = np.repeat(wu, n_phi) * 2 * pi / n_phi
S = np.sqrt(1 - U**2)
axis = [S * np.cos(PHI), S * np.sin(PHI), U]


def harmonic(l, m):
    k = abs(m)
    norm = sqrt((2 * l + 1) / (4 * pi) * factorial(l - k) / factorial(l + k))
    y = norm * lpmv(k, l, U) * np.exp(1j * k * PHI)
    return y if m >= 0 else (-1)**k * y.conj()


states = [(l, m) for l in range(J_MAX + 1) for m in range(-l, l + 1)]
Y = np.array([harmonic(l, m) for l, m in states])


def rotor_matrix(f):
    return (Y.conj() * (weight * f)) @ Y.T


assert np.allclose(rotor_matrix(np.ones_like(U)), np.eye(len(states)), atol=1e-12)
n_op = [rotor_matrix(a) for a in axis]
nn = [[rotor_matrix(a * b) for b in axis] for a in axis]
spin = angular_momentum(1)
one3 = np.eye(3)

# Quadrupole operator divided by eQq, from its definition
quad = -2 * np.eye(3 * len(states), dtype=complex)
for i in range(3):
    for j in range(3):
        quad += 3 * np.kron(nn[i][j], spin[i] @ spin[j])
quad /= 4

# Lower level J = 0 is not split (its block is the first 3 product states)
assert np.max(np.abs(quad[:3, :3])) < 1e-12

# Replacement of the axis tensor by rotational operators within J = 1
J1 = angular_momentum(1)
for i in range(3):
    for j in range(3):
        delta = float(i == j)
        left = 3 * nn[i][j][1:4, 1:4] - delta * one3
        right = -0.4 * (1.5 * (J1[i] @ J1[j] + J1[j] @ J1[i]) - 2 * delta * one3)
        assert np.allclose(left, right, atol=1e-12)

# Upper level J = 1: nine product states
block = quad[3:12, 3:12]
IJ = sum(np.kron(J1[i], spin[i]) for i in range(3))
F_op = [np.kron(J1[i], one3) + np.kron(one3, spin[i]) for i in range(3)]
F_squared = sum(f @ f for f in F_op)


def triplet(hamiltonian):
    """Energy, strength and number of states for each F, by diagonalization."""
    energy, vec = np.linalg.eigh(hamiltonian)
    found = {}
    for k in range(9):
        v = vec[:, k]
        f2 = np.vdot(v, F_squared @ v).real
        F = round((sqrt(1 + 4 * f2) - 1) / 2)
        assert abs(f2 - F * (F + 1)) < 1e-8
        strength = 0.0
        for comp in n_op:
            dipole = np.kron(comp[1:4, 0:1], one3)   # from J = 0 to J = 1
            strength += np.sum(np.abs(v.conj() @ dipole)**2)
        found.setdefault(F, []).append((energy[k], strength))
    result = {}
    for F, rows in found.items():
        e = np.array([r[0] for r in rows])
        assert np.ptp(e) < 1e-10
        result[F] = (e.mean(), sum(r[1] for r in rows), len(rows))
    return result


def energy_formula(F):
    x = (F * (F + 1) - 4) / 2
    return -eQq / 10 * (3 * x**2 + 1.5 * x - 4)


numeric = triplet(eQq * block)
assert sorted(numeric) == [0, 1, 2]
total = sum(numeric[F][1] for F in numeric)
for F in numeric:
    assert abs(numeric[F][0] - energy_formula(F)) < 1e-10
    assert abs(numeric[F][1] / total - (2 * F + 1) / 9) < 1e-10

# Dipole components reach all nine upper states with equal total weight
reach = sum(np.kron(c[1:4, 0:1] @ c[1:4, 0:1].conj().T, one3) for c in n_op)
assert np.allclose(reach, np.eye(9) / 3, atol=1e-12)

order = sorted(numeric, key=lambda F: numeric[F][0])
assert order == [1, 2, 0]
offset = [numeric[F][0] for F in order]
gap_low, gap_high = np.diff(offset)
assert abs(gap_low - 0.30 * abs(eQq)) < 1e-10
assert abs(gap_high - 0.45 * abs(eQq)) < 1e-10
assert round(gap_low, 2) == 1.41 and round(gap_high, 2) == 2.12
relative = [numeric[F][1] / numeric[0][1] for F in order]
assert np.allclose(relative, [3, 5, 1], atol=1e-9)
centre = sum(numeric[F][0] * numeric[F][1] for F in numeric) / total
assert abs(centre) < 1e-10

# Stretched state M_J = m_I = 1 and the averages of cos^2 used by hand
stretched = eQq * block[8, 8].real
cos2_M0, cos2_M1 = nn[2][2][2, 2].real, nn[2][2][3, 3].real
assert abs(stretched - energy_formula(2)) < 1e-10
assert abs(cos2_M0 - 3 / 5) < 1e-12 and abs(cos2_M1 - 1 / 5) < 1e-12

# Opposite sign of eQq reverses the pattern
flipped = triplet(-eQq * block)
order_flipped = sorted(flipped, key=lambda F: flipped[F][0])
relative_flipped = [flipped[F][1] / flipped[0][1] for F in order_flipped]
assert np.allclose(relative_flipped, [1, 5, 3], atol=1e-9)


# Full rotor with J = 0..3: size of the neglected mixing of J with J+-2
def full_offsets(b):
    rot = np.diag([b * l * (l + 1) for l, m in states])
    e = np.linalg.eigvalsh(np.kron(rot, one3) + eQq * quad)
    lower = e[:3].mean()
    upper = [e[3:6].mean(), e[6:11].mean(), e[11]]
    return np.array(upper) - lower - 2 * b


shift = np.max(np.abs(full_offsets(B) - offset))
shift_double = np.max(np.abs(full_offsets(2 * B) - offset))
assert shift < eQq**2 / B
# 2 percent allows for rounding of eigenvalues near 1e6 MHz
assert abs(shift / shift_double - 2) < 0.04

# Spin-rotation term: changes of the two spacings
with_rot = triplet(eQq * block + c_rot * IJ)
gaps_rot = np.diff([with_rot[F][0] for F in order])
change_low, change_high = gaps_rot[0] - gap_low, gaps_rot[1] - gap_high
assert abs(abs(change_low) - 2 * c_rot) < 1e-10
assert abs(abs(change_high) - 3 * c_rot) < 1e-10

hartree_MHz = physical_constants["hartree-hertz relationship"][0] / 1e6

print(f"eQq (input) = {eQq:.2f} MHz")
print(f"B (rough input) = {B/1000:.0f} GHz")
print(f"mean cos^2, J=1 M=0: {cos2_M0:.3f}")
print(f"mean cos^2, J=1 M=1: {cos2_M1:.3f}")
for F in order:
    e, s, g = numeric[F]
    print(f"F'={F}: E/eQq = {e/eQq:+.4f}, states = {g}")
    print(f"F'={F}: offset from 2B = {e:+.4f} MHz")
    print(f"F'={F}: share of strength = {s/total:.4f}")
print(f"stretched-state energy = {stretched:+.4f} MHz")
print(f"lower spacing = {gap_low:.4f} MHz")
print(f"upper spacing = {gap_high:.4f} MHz")
print(f"total width = {gap_low + gap_high:.4f} MHz")
print(f"lower spacing = {gap_low/hartree_MHz:.3e} hartree")
print(f"upper spacing = {gap_high/hartree_MHz:.3e} hartree")
print("strengths, rising frequency:", " : ".join(f"{r:.0f}" for r in relative))
print("same with eQq > 0:", " : ".join(f"{r:.0f}" for r in relative_flipped))
print(f"strength-weighted mean offset = {abs(centre):.4f} MHz")
print(f"largest second-order line shift = {shift*1e6:.0f} Hz")
print(f"spin-rotation constant (rough input) = {c_rot:.2f} MHz")
print(f"size of change, lower spacing = {abs(change_low):.3f} MHz")
print(f"size of change, upper spacing = {abs(change_high):.3f} MHz")
print("success")
```

It prints:

```
eQq (input) = -4.71 MHz
B (rough input) = 44 GHz
mean cos^2, J=1 M=0: 0.600
mean cos^2, J=1 M=1: 0.200
F'=1: E/eQq = +0.2500, states = 3
F'=1: offset from 2B = -1.1775 MHz
F'=1: share of strength = 0.3333
F'=2: E/eQq = -0.0500, states = 5
F'=2: offset from 2B = +0.2355 MHz
F'=2: share of strength = 0.5556
F'=0: E/eQq = -0.5000, states = 1
F'=0: offset from 2B = +2.3550 MHz
F'=0: share of strength = 0.1111
stretched-state energy = +0.2355 MHz
lower spacing = 1.4130 MHz
upper spacing = 2.1195 MHz
total width = 3.5325 MHz
lower spacing = 2.148e-10 hartree
upper spacing = 3.221e-10 hartree
strengths, rising frequency: 3 : 5 : 1
same with eQq > 0: 1 : 5 : 3
strength-weighted mean offset = 0.0000 MHz
largest second-order line shift = 11 Hz
spin-rotation constant (rough input) = 0.01 MHz
size of change, lower spacing = 0.020 MHz
size of change, upper spacing = 0.030 MHz
success
```
